# Why concerted exchange in silicon does not follow point-defect supersaturation: verification in Python

```python
"""Concerted exchange (CE) and native-defect self-diffusion in silicon.

Result under test, for dilute defects:
    D = D_I*S_I + D_V*S_V + D_CE,     D_CE = w*a^2/8
D_I, D_V : equilibrium interstitial and vacancy parts of tracer diffusivity
S_I, S_V : defect concentrations divided by their equilibrium values
w        : CE rate per nearest-neighbour bond;  a : cubic lattice constant
c        : number of defects per lattice site
K        : relative change of the CE part divided by c, for small c and w
Lattice vectors are stored in units a/4. Diamond sites have types 0 and 1,
tetrahedral interstitial sites have types 2 and 3. Each cell has one defect
and one tracer; its diffusivity follows from the complete Markov generator.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import spsolve

BONDS = ((1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1))
ZERO = (0, 0, 0)


def add(u, v):
    return tuple(x + y for x, y in zip(u, v))


def neg(u):
    return tuple(-x for x in u)


def site_type(u):
    return (-sum(u)) % 4


def steps(start, end):
    """Nearest-neighbour vectors from one site type to an adjacent type."""
    return BONDS if (start + 1) % 4 == end else tuple(neg(b) for b in BONDS)


def build_cell(kind, n):
    """List all states and moves in an n*n*n cubic cell with one defect.

    A state is (tracer site type, defect position relative to tracer).
    Relative position zero means that the tracer is the interstitial.
    """
    period = 4 * n

    def wrap(u):
        return tuple(x % period for x in u)

    allowed = (0, 1) if kind == "vacancy" else (2, 3)
    vectors = [(x, y, z) for x in range(period)
               for y in range(x % 2, period, 2)
               for z in range(x % 2, period, 2)]
    states = [(t, r) for t in (0, 1) for r in vectors
              if r != ZERO and (t + site_type(r)) % 4 in allowed]
    if kind == "interstitial":
        states += [(2, ZERO), (3, ZERO)]
    index = {s: i for i, s in enumerate(states)}
    rows, cols, dx, is_ce = [], [], [], []

    def record(i, new, displacement, exchange):
        rows.append(i)
        cols.append(index[new])
        dx.append(displacement[0])
        is_ce.append(exchange)

    for i, (t, r) in enumerate(states):
        td = (t + site_type(r)) % 4
        if kind == "vacancy":
            for s in steps(td, 1 - td):
                new_r = wrap(add(r, s))
                if new_r == ZERO:
                    record(i, (td, wrap(s)), neg(s), False)
                else:
                    record(i, (t, new_r), ZERO, False)
        else:
            tracer_is_defect = t >= 2
            for s in steps(td, 5 - td):
                if tracer_is_defect:
                    record(i, (5 - t, ZERO), s, False)
                else:
                    record(i, (t, wrap(add(r, s))), ZERO, False)
            lattice_type = 1 if td == 2 else 0
            for s in steps(td, lattice_type):
                site = wrap(add(r, s))
                for kick in steps(lattice_type, td):
                    if kick == neg(s):
                        continue
                    if tracer_is_defect:
                        record(i, (lattice_type, wrap(kick)), s, False)
                    elif site == ZERO:
                        record(i, (td, ZERO), kick, False)
                    else:
                        record(i, (t, wrap(add(site, kick))), ZERO, False)
        if t < 2:
            for s in steps(t, 1 - t):
                if kind == "vacancy" and wrap(s) == r:
                    continue
                record(i, (1 - t, wrap(add(r, neg(s)))), s, True)
    return (len(states), np.array(rows), np.array(cols),
            np.array(dx, float), np.array(is_ce))


def tracer_diffusivity(cell, defect_rate, ce_rate):
    """Long-time tracer diffusivity in units a^2 times the rate unit."""
    size, row, col, dx, is_ce = cell
    rate = np.where(is_ce, ce_rate, defect_rate)
    hop = coo_matrix((rate, (row, col)), shape=(size, size)).tocsc()
    leaving = np.bincount(row, rate, minlength=size)
    minus_generator = (diags(leaving) - hop).tocsc()
    drift = np.bincount(row, rate * dx, minlength=size)
    assert abs(drift.sum()) < 1e-9
    assert abs(hop - hop.T).max() < 1e-12
    h = np.zeros(size)
    h[1:] = spsolve(minus_generator[1:, 1:], drift[1:])
    return (0.5 * np.sum(rate * dx**2) - drift @ h) / size / 16


def bloch_diffusivity(cell, defect_rate, ce_rate, k=0.01):
    """Same quantity from decay of a long-wave tracer density."""
    size, row, col, dx, is_ce = cell
    rate = np.where(is_ce, ce_rate, defect_rate)
    matrix = np.zeros((size, size), complex)
    np.add.at(matrix, (row, col), rate * np.exp(1j * k * dx))
    matrix -= np.diag(np.bincount(row, rate, minlength=size))
    return -np.linalg.eigvalsh(matrix)[-1] / k**2 / 16


# Perfect crystal: CE alone, three directions of the density wave.
ce_coefficients = []
for direction in ((1, 0, 0), (1, 1, 0), (1, 2, 3)):
    unit = np.array(direction) / np.linalg.norm(direction)
    k_small = 0.01
    phase_sum = np.sum(np.exp(1j * k_small * np.array(BONDS) @ unit))
    bloch = np.array([[-4, phase_sum], [np.conj(phase_sum), -4]])
    ce_coefficients.append(-np.linalg.eigvalsh(bloch)[-1] / k_small**2 / 16)
assert np.allclose(ce_coefficients, 1 / 8, rtol=2e-4)

# Defects and CE together: vary concentration through cell size.
cell_sizes = (3, 4, 5)
sites = np.array([8 * n**3 for n in cell_sizes])
summary = {}
for kind in ("vacancy", "interstitial"):
    small = build_cell(kind, 2)
    direct = tracer_diffusivity(small, 1.0, 0.1)
    wave = bloch_diffusivity(small, 1.0, 0.1)
    assert abs(wave / direct - 1) < 2e-3
    cells = [build_cell(kind, n) for n in cell_sizes]
    defect_only = np.array([tracer_diffusivity(c, 1.0, 0.0) for c in cells])
    weak = 1e-4
    with_weak_ce = np.array([tracer_diffusivity(c, 1.0, weak) for c in cells])
    ce_ratio = 8 * (with_weak_ce - defect_only) / weak
    K = sites * (ce_ratio - 1)
    scaled = sites * defect_only
    limits = [(sites[j] * scaled[j] - sites[i] * scaled[i])
              / (sites[j] - sites[i]) for i, j in ((0, 1), (1, 2))]
    defect_gain = defect_only[0] / defect_only[2]
    assert abs(defect_gain / (sites[2] / sites[0]) - 1) < 0.05
    assert np.all(abs(ce_ratio - 1) < 0.05)
    assert abs(K[2] - K[1]) < 0.1 * max(1, abs(K[2]))
    assert abs(limits[1] / limits[0] - 1) < 0.01
    # Total diffusivity, extrapolated to zero defects, must return CE alone.
    mixed = [tracer_diffusivity(c, 1.0, 0.01) for c in cells[1:]]
    intercept = ((sites[2] * mixed[1] - sites[1] * mixed[0])
                 / (sites[2] - sites[1]))
    intercept_ratio = intercept / (0.01 / 8)
    assert abs(intercept_ratio - 1) < 0.02
    summary[kind] = dict(gain=defect_gain, ce=ce_ratio, K=K,
                         limit=limits[1], shift=limits[1] - limits[0],
                         intercept=intercept_ratio)
    if kind == "vacancy":
        equal_rates = [8 * tracer_diffusivity(c, 1.0, 1.0) for c in cells]
        assert np.allclose(equal_rates, 1, atol=1e-9)
vac, inter = summary["vacancy"], summary["interstitial"]
correlation = 8 * vac["limit"]
assert abs(correlation - 0.5) < 2e-3

# Silicon example: round, rough parameters; lengths in cm, energies in eV.
a = const.physical_constants["lattice parameter of silicon"][0] * 100
k_eV = const.physical_constants["Boltzmann constant in eV/K"][0]
T = const.convert_temperature(1100, "Celsius", "Kelvin")
kT = k_eV * T
anneal = 3600.0
D_I, D_V = 1.2e-15, 0.6e-15
C_eq = 1e14
c_eq = C_eq / (8 / a**3)
barrier, attempt = 4.5, 1e13
entropies = (0.0, 7.0)
s = 4.0

print("LATTICE TEST (one defect per cell)")
print(f"CE coefficient D/(w a^2), perfect crystal: {ce_coefficients[0]:.5f}")
print(f"Cell sites: {sites[0]}, {sites[1]}, {sites[2]}")
print(f"Rise of c, largest to smallest cell: {sites[2]/sites[0]:.3f} times")
for name, data in summary.items():
    print(f"{name}: rise of defect part {data['gain']:.3f} times")
    print(f"  CE part/(w a^2/8), three cells: "
          + ", ".join(f"{x:.5f}" for x in data["ce"]))
    print(f"  K, three cells: " + ", ".join(f"{x:.3f}" for x in data["K"]))
    print(f"  zero-defect intercept/(w a^2/8): {data['intercept']:.5f}")
    print(f"  D/(c w_defect a^2), dilute: {data['limit']:.5f}; "
          f"cell-size shift {data['shift']:.1e}")
print(f"Vacancy correlation factor: {correlation:.5f}")
print(f"Equal CE and vacancy rates, D/(w a^2/8): {equal_rates[0]:.6f}")
print("SILICON EXAMPLE")
print(f"T = {T:.2f} K; kT = {kT:.5f} eV; anneal = {anneal:.0f} s")
print(f"a = {a*1e7:.5f} nm; a^2/8 = {a*a/8:.4e} cm2")
print(f"Rough D_I = {D_I:.2e}, D_V = {D_V:.2e} cm2/s")
print(f"Rough C_I* = C_V* = {C_eq:.1e} cm^-3; site fraction {c_eq:.3e}")
print(f"CE barrier = {barrier:.2f} eV; attempt frequency = {attempt:.1e} s^-1")

for entropy in entropies:
    w = attempt * np.exp(entropy - barrier / kT)
    D_CE = w * a**2 / 8
    D_star = D_I + D_V + D_CE
    f_I, f_V, f_CE = np.array([D_I, D_V, D_CE]) / D_star

    def enhancement(S_I):
        return f_I * S_I + f_V / S_I + f_CE

    R_inj, R_vac = enhancement(s), enhancement(1 / s)
    found = minimize_scalar(enhancement, bounds=(0.05, 10), method="bounded",
                            options={"xatol": 1e-9})
    floor = f_CE + 2 * np.sqrt(f_I * f_V)
    assert abs(found.fun - floor) < 1e-10
    assert abs(found.x - np.sqrt(f_V / f_I)) < 1e-5
    q = s + 1 / s
    inferred = (q - R_inj - R_vac) / (q - 2)
    solved = np.linalg.solve([[1, 1, 1], [s, 1 / s, 1], [1 / s, s, 1]],
                             [1, R_inj, R_vac])
    assert abs(solved[2] - inferred) < 1e-12
    s_wrong = 1.05 * s
    q_wrong = s_wrong + 1 / s_wrong
    biased = (q_wrong - R_inj - R_vac) / (q_wrong - 2)
    print(f"Activation entropy {entropy:.0f} k: w = {w:.3e} s^-1, "
          f"D_CE = {D_CE:.3e} cm2/s")
    print(f"  D* = {D_star:.4e} cm2/s; f_I, f_V, f_CE = "
          f"{f_I:.4f}, {f_V:.4f}, {f_CE:.3e}")
    for S_I in (1 / s, 1.0, s):
        R = enhancement(S_I)
        spread = np.sqrt(2 * R * D_star * anneal) * 1e7
        print(f"  S_I={S_I:.2f}, S_V={1/S_I:.2f}: D/D*={R:.4f}, "
              f"CE share={f_CE/R:.3e}, spread={spread:.2f} nm")
    print(f"  CE-only spread = {np.sqrt(2*D_CE*anneal)*1e7:.3f} nm")
    print(f"  minimum D/D* = {found.fun:.4f} at S_I = {found.x:.4f}")
    print(f"  f_CE from two treatments: {inferred:.3e}; "
          f"if s is read 5% high: {biased:.4f}")

# Neglected effects, sized for the larger CE rate and defect fraction s*c_eq.
w_V = D_V / (vac["limit"] * c_eq * a**2)
w_I = D_I / (inter["limit"] * c_eq * a**2)
c_high = s * c_eq
blocking = max(abs(vac["K"][-1]), abs(inter["K"][-1])) * c_high
affected_bond_fraction = 16 * c_high / 2
local_drop = kT * np.log(0.01 / affected_bond_fraction)
bulk_modulus = 100e9
atomic_volume = (a / 100)**3 / 8
strain_effect = bulk_modulus * atomic_volume * c_high / (kT * const.e)
temperature_effect = np.exp(barrier / k_eV * (1 / T - 1 / (T + 5))) - 1
expansion_effect = (1 + 4e-6 * (T - 293.15))**2 - 1
d_V = D_V / (correlation * c_eq)
capture_radius = 5e-8
pair_time = 1 / (4 * np.pi * capture_radius * d_V * C_eq * (s + 1 / s))
capture_barrier = kT * np.log(anneal / pair_time)
assert w / min(w_V, w_I) < 1e-6 and blocking < 1e-6
print("NEGLECTED EFFECTS (7 k case, defect supersaturation 4)")
print(f"w/w_V = {w/w_V:.2e}; w/w_I = {w/w_I:.2e}")
print(f"Relative change of D_CE by blocking and correlation: {blocking:.2e}")
print(f"Local barrier drop on 16 bonds for a 1% effect: {local_drop:.3f} eV")
print(f"Relative change by defect strain (100 GPa): {strain_effect:.2e}")
print(f"Change of D_CE for +5 K: {100*temperature_effect:.2f} %")
print(f"Change of a^2 by thermal expansion: {100*expansion_effect:.2f} %")
print(f"Recombination time, radius 0.5 nm, no barrier: {pair_time:.2e} s")
print(f"Capture barrier making it one anneal: {capture_barrier:.3f} eV")
print("every check passed")
```

Output:

```
LATTICE TEST (one defect per cell)
CE coefficient D/(w a^2), perfect crystal: 0.12500
Cell sites: 216, 512, 1000
Rise of c, largest to smallest cell: 4.630 times
vacancy: rise of defect part 4.672 times
  CE part/(w a^2/8), three cells: 1.00181, 1.00078, 1.00040
  K, three cells: 0.391, 0.399, 0.402
  zero-defect intercept/(w a^2/8): 0.99976
  D/(c w_defect a^2), dilute: 0.06250; cell-size shift 1.5e-06
interstitial: rise of defect part 4.613 times
  CE part/(w a^2/8), three cells: 0.99555, 0.99812, 0.99903
  K, three cells: -0.962, -0.965, -0.965
  zero-defect intercept/(w a^2/8): 1.00130
  D/(c w_defect a^2), dilute: 0.85826; cell-size shift 6.3e-06
Vacancy correlation factor: 0.50000
Equal CE and vacancy rates, D/(w a^2/8): 1.000000
SILICON EXAMPLE
T = 1373.15 K; kT = 0.11833 eV; anneal = 3600 s
a = 0.54310 nm; a^2/8 = 3.6870e-16 cm2
Rough D_I = 1.20e-15, D_V = 6.00e-16 cm2/s
Rough C_I* = C_V* = 1.0e+14 cm^-3; site fraction 2.002e-09
CE barrier = 4.50 eV; attempt frequency = 1.0e+13 s^-1
Activation entropy 0 k: w = 3.048e-04 s^-1, D_CE = 1.124e-19 cm2/s
  D* = 1.8001e-15 cm2/s; f_I, f_V, f_CE = 0.6666, 0.3333, 6.242e-05
  S_I=0.25, S_V=4.00: D/D*=1.5000, CE share=4.162e-05, spread=44.09 nm
  S_I=1.00, S_V=1.00: D/D*=1.0000, CE share=6.242e-05, spread=36.00 nm
  S_I=4.00, S_V=0.25: D/D*=2.7499, CE share=2.270e-05, spread=59.70 nm
  CE-only spread = 0.284 nm
  minimum D/D* = 0.9428 at S_I = 0.7071
  f_CE from two treatments: 6.242e-05; if s is read 5% high: 0.0772
Activation entropy 7 k: w = 3.342e-01 s^-1, D_CE = 1.232e-16 cm2/s
  D* = 1.9232e-15 cm2/s; f_I, f_V, f_CE = 0.6240, 0.3120, 6.407e-02
  S_I=0.25, S_V=4.00: D/D*=1.4680, CE share=4.365e-02, spread=45.09 nm
  S_I=1.00, S_V=1.00: D/D*=1.0000, CE share=6.407e-02, spread=37.21 nm
  S_I=4.00, S_V=0.25: D/D*=2.6379, CE share=2.429e-02, spread=60.44 nm
  CE-only spread = 9.419 nm
  minimum D/D* = 0.9465 at S_I = 0.7071
  f_CE from two treatments: 6.407e-02; if s is read 5% high: 0.1363
NEGLECTED EFFECTS (7 k case, defect supersaturation 4)
w/w_V = 2.06e-10; w/w_I = 1.41e-09
Relative change of D_CE by blocking and correlation: 7.73e-09
Local barrier drop on 16 bonds for a 1% effect: 1.415 eV
Relative change by defect strain (100 GPa): 8.46e-07
Change of D_CE for +5 K: 14.79 %
Change of a^2 by thermal expansion: 0.87 %
Recombination time, radius 0.5 nm, no barrier: 6.25e-03 s
Capture barrier making it one anneal: 1.570 eV
every check passed
```
